A Preisach model of a hafnia capacitor with turning-point memory

A model ferroelectric film is cycled between +3 and −3 MV/cm, taken through three nested minor loops, and then raised to 2.0 MV/cm. Its polarization there is 19.3 µC/cm². A scheme that remembers where the field last turned, and continues the branch that began there, gives 11.5 µC/cm². Both use the same material function and agree at the start of the final rise. The missing 7.8 µC/cm² shows what the memory of such a model must contain.

**The film and its relays**

The film is a continuous collection of two-state relays. A relay (a,b), with a ≥ b, switches up when the field E reaches a and down when E falls to b; in between it keeps its state γ = ±1. With a density μ(a,b) ≥ 0,

P = ∬ μ(a,b) γ(a,b) da db, ∬ μ da db = Ps.

The field varies slowly and continuously with finitely many reversals, and relays at a given field do not influence one another. Initially all are down, as if the field had come from −∞. The density is smooth, so relays exactly on a boundary carry no weight.

The example is a 10 nm Hf0.5Zr0.5O2 film between TiN electrodes, with rough typical values: Ps = 20 µC/cm², thresholds centred at ±Ec with Ec = 1 MV/cm, and a spread parameter w = 0.25 MV/cm. The field sequence, in MV/cm, is

3, −3, 1.4, −1.2, 1.2, −1.0, 1.0, −0.8, 1.0, 1.2, 1.4, 2.0.

Field and direction of motion do not determine P. Rising to 1.0 directly from −3 gives −0.04 µC/cm²; arriving there within the nested loops gives 5.53 µC/cm². Some history must be kept.

**What one remembered reversal misses**

Define the Everett function as the weight of a triangle of relays,

F(a,b) = ∫_b^a da' ∫_b^a' db' μ(a',b').

Suppose the field turns at a minimum m and rises to E, staying below the previous maximum M. Relays with b' ≥ m are down at m, and those with a' ≤ E switch up. Relays with b' < m and a' ≤ E were raised at M, since E < M, and have not been lowered since. The relays that switch therefore fill the triangle m ≤ b' ≤ a' ≤ E. Each changes γ by 2, so

P(E) = P(m) + 2F(E,m), m ≤ E ≤ M.

The condition E ≤ M is where the one-reversal scheme fails. From the last minimum, −0.8, it computes

P(−0.8) + 2F(2.0,−0.8) = −0.60 + 12.12 = 11.52 µC/cm².

This is right up to 1.0, the preceding maximum. Beyond it, relays with b' < −0.8 and a' > 1.0 also switch if they are still down. They lie outside the triangle, and they supply the missing 19.28 − 11.52 = 7.76 µC/cm².

The mirror argument covers a fall from M to E, with E above the previous minimum m. Relays with b' ≥ E and a' ≤ M are up at M and switch down. Those with b' ≥ E and a' > M were lowered at m and not raised since. Hence

P(E) = P(M) − 2F(M,E), m ≤ E ≤ M.

**Which turning points may be forgotten**

Keep an alternating list e0, e1, e2, …, where e0 = −∞, odd entries are maxima, even entries are minima, and the last entry is the present field. Let it be nested: maxima decrease and minima increase along it.

Now let the field rise to E' ≥ M, where M is a stored maximum, m the minimum after it and m' < m the minimum before it. Consider each relay in turn.

If a ≤ E', the relay is up at E', whatever M and m did.

If a > E', then a > M because E' ≥ M, so M did not raise it. Could m have lowered it? That needs b ≥ m > m'. But such a relay was already down at m' and was not raised afterwards. So m did nothing either.

Deleting the pair (M,m) therefore changes no relay. This is the wiping-out property. For a fall to E' ≤ m, delete m and the maximum M'' that followed it. A relay with b ≥ E' is down regardless. One with b < E' was not lowered at m; if M'' reached its a, the larger maximum before m had already raised it. Again nothing is lost.

Repeating the deletion until the new field lies inside the preceding turning points keeps the list nested. Every leg then obeys a triangle formula, and adding the legs gives

P = −Ps + 2 Σ_(j≥1) (−1)^(j+1) F(max(e_j,e_(j−1)), min(e_j,e_(j−1))).

The update for a new field E is:

1. If E equals the last entry, stop.
2. If the motion continues in the direction of the last leg, remove the last entry, because no reversal occurred there.
3. On a rise, while at least three entries remain and E is at or above the second-last, delete the last two. On a fall, while E is at or below the second-last, delete the last two.
4. Append E.

Storing P beside each entry, with −Ps beside −∞, leaves one new Everett function per update: add 2F to the preceding stored P on a rise, subtract it on a fall. Each entry is appended once and removed at most once, so N updates need at most N removals. An individual update may still remove many entries.

At 2.0 MV/cm the list has shrunk to −∞, 3, −3, 2.0. All three minor loops have gone, and P is that of a direct rise from −3.

**Return-point memory and its limit**

Let the field reach a maximum M, with m the last surviving minimum before it. It then makes any excursion within m ≤ E ≤ M and returns to M. Relays with a ≤ M are up at both visits. Relays with a > M cannot be raised during the excursion. Those it could lower have b ≥ m, and were already down since m. Every relay is thus restored, which is stronger than the recovery of P.

The numbers follow this pattern. P is 5.53 at both visits to 1.0, 9.34 at both visits to 1.2 and 13.27 µC/cm² at both visits to 1.4 MV/cm.

The lower limit matters. Replace the sequence after the first 1.2 by a fall to −1.4 and a return to 1.2. The excursion has passed the surviving minimum −1.2. Relays with 1.2 < a ≤ 1.4 and −1.4 ≤ b < −1.2 were up at the first visit, having been raised at 1.4. They are lowered at −1.4 and not restored at 1.2. The mismatch is minus twice the weight of this rectangle, −0.81 µC/cm².

**An Everett function in closed form**

Differentiating the definition first with respect to a, then b, gives

∂F/∂a = ∫_b^a μ(a,b') db', μ(a,b) = −∂²F/∂a∂b.

F can also be measured within this model: rise from negative saturation to a, reverse to b, and halve the drop in P.

Here the density is a product of logistic threshold distributions, restricted to a ≥ b:

μ(a,b) = N₀ A'(a) G'(b),
A(x) = 1/[1 + exp(−(x−Ec)/w)],
G(x) = 1/[1 + exp(−(x+Ec)/w)].

The inner integral over b' is G(a') − G(b), so

F(a,b) = N₀ {∫_b^a A'(x)G(x) dx − G(b)[A(a)−A(b)]}.

Put u = exp(x/w), k = exp(Ec/w) and q = 1/k. Then A = u/(u+k), G = u/(u+q) and A' dx = k du/(u+k)². The integrand splits as

k u/[(u+k)²(u+q)] = α/(u+q) + β/(u+k) + γ₂/(u+k)².

Multiplying by u+q and setting u = −q gives α = −kq/(k−q)² = −1/(k−q)², because kq = 1. Multiplying by (u+k)² and setting u = −k gives γ₂ = k²/(k−q). At large u the left side falls as 1/u², so the 1/u terms cancel and β = −α. Integration gives the primitive

H(x) = −ln[(u+q)/(u+k)]/(k−q)² − k²/[(k−q)(u+k)],

and therefore

F(a,b) = N₀ {H(a) − H(b) − G(b)[A(a)−A(b)]}.

For the normalization, H → 0 as u → ∞, while at u = 0 it equals 2 ln k/(k−q)² − k/(k−q). Hence

Ps/N₀ = k/(k−q) − 2 ln k/(k−q)² = 0.99765,

so N₀ = 20.05 µC/cm². The missing 0.235 percent is the product weight at a < b, where no relay is allowed.

When Ec is several times w, this cut removes little weight. For a near or above Ec and b near or below −Ec, where F is much larger than the removed weight, the triangle can be replaced by a rectangle: F ≈ N₀A(a)[1−G(b)]. For a = 1.2 and b = −1.0 this gives 20.05 × 0.690 × 0.500 = 6.92, against 6.87 µC/cm² from the full formula. The excess cannot be larger than the forbidden weight, 0.047 µC/cm². As w → 0 all relays approach (Ec,−Ec), and the loop becomes square.

After the ±3 MV/cm cycle, the remanent polarization is 19.3 µC/cm², or 0.0121 e/Å². The coercive field is 1.00 MV/cm, or 0.0100 V/Å.

**A check that does not know the list**

The update rule can be tested against explicit relays that obey only their thresholds. Place n × n relays at the midpoints of equal cells in the coordinates A(a) and G(b), each with weight N₀/n², and discard those with a ≤ b. Nested turning points make the boundary between up and down relays a monotone staircase, which cuts at most 2n cells. A wrong state costs two weights, giving at most 4N₀/n. The diagonal a = b also cuts at most 2n cells, at one weight each. The total error is at most

|ΔP| ≤ 6N₀/n.

On a path of 200 random fields between −2 and 2 MV/cm, the largest difference is 0.167 µC/cm² for n = 200 and 0.041 for n = 800; the bounds are 0.60 and 0.15. The longest list has 14 entries.

On the nested path with n = 800, the innermost excursion changes 97,847 of 638,616 relays, and all are restored on return to 1.0. At 2.0 MV/cm the relay states coincide with those of a direct rise from −3.

**When voltage, not field, is controlled**

The triangle formula also implies congruency: minor loops between the same two fields have the same height, 2F, whatever came before. Between −0.6 and 1.0 MV/cm it is 3.29 µC/cm², for histories starting from either +3 or −3.

An external circuit fixes voltage, however, and electrode charge is screened over a finite depth. Treat this screening as a linear series element of total effective length Λ, summed over both electrodes, with no trapped charge. In atomic units the displacement is D = ε_bE/(4π) + P, where ε_b is the background permittivity. The film drops Et and the electrodes 4πΛD, so

V = Et + 4πΛD = E(t + Λε_b) + 4πΛP.

In SI units the last term is ΛP/ε₀. With t = 10 nm, ε_b = 30 and a rough Λ = 0.02 nm, the coefficients are 1.06 V per MV/cm and 0.0226 V per µC/cm².

On any monotone leg P changes in the direction of E or not at all. So V increases strictly with E, each V selects one E, and both reverse together. When E returns to a stored turning point, the relay state and hence V return as well. Return-point memory and wiping-out therefore survive. For nested loops with turning voltages 1.3, −0.9, 1.1 and −0.7 V, the closure error is about 10⁻¹⁴ µC/cm², at the level of rounding.

Congruency does not survive, because a given V corresponds to a lower E when P is higher. Between −0.4 and 1.0 V the loop height is 1.13 µC/cm² after a start from −3 V and 1.45 after a start from +3 V. An Everett function taken directly from voltage loops would thus be ambiguous by 28 percent of the smaller height here. The field should be recovered from V and P first.

At short circuit, V = 0 requires E = −0.0226 × 17.03/1.06 = −0.363 MV/cm. This depolarizing field accompanies a remanence of 17.0 µC/cm² after a +3 V drive, compared with 19.3 for ideal electrodes after +3 MV/cm. The lower peak field, 2.41 MV/cm, accounts for only about 0.13 µC/cm² of the loss; the rest comes from depolarization at zero voltage.

**How far a real film departs from this memory**

The chosen polarization and coercive field lie in the range of good 10 nm films of this composition; Λ is much less certain. One assumption that affects closure is that thresholds do not depend on time. For a compact nucleus of reversed polarization, the field gain scales as Er³ and the surface cost as r². The critical radius then scales as 1/E and the barrier as 1/E². Setting the barrier equal to k_BT ln(τ/τ₀) gives a threshold proportional to [T ln(τ/τ₀)]^(−1/2), if the surface energy and the polarization inside the nucleus are constant and its bound charge is screened. Without screening, the depolarization energy also grows as r³. For a sphere in a medium of permittivity 30 it is about 1.0×10⁸ J/m³, against a field gain of 0.4×10⁸ J/m³ at 1 MV/cm, so an unscreened spherical nucleus could not grow; one elongated threefold along the field could, because its depolarization energy is about three times smaller. The following estimates assume screening and scale both thresholds of every relay by the same factor. If the asymmetry of a relay with a ≠ −b is instead a fixed internal field, only (a−b)/2 scales, and the two polarization changes given below become 15 to 20 percent smaller. With a dwell τ = 0.25 ms and a rough attempt time τ₀ = 1 ps, doubling the dwell at 1.0 MV/cm adds 0.36 µC/cm². That is 6 percent of the innermost loop height, 6.13 µC/cm². A tenfold faster sweep raises thresholds by 6.5 percent. Heating from 300 to 358 K lowers them by 8.5 percent and adds 2.4 µC/cm² at the first visit to 1.4 MV/cm.

Tunnelling is smaller. For a triangular barrier of height φ and tunnelling mass m*, the semiclassical exponent is

(2/ħ) ∫ √[2m*(φ−eEx)] dx = 4√(2m*) φ^(3/2)/(3ħeE),

integrated from x = 0 to φ/(eE). Below the Fermi level the transmission decays over an energy d = ħeE/[2√(2m*φ)]. If transmission depends only on the energy of motion normal to the film, the zero-temperature supply of electrons, with free mass m_e in the electrode, gives a prefactor e m_e d²/(2π²ħ³), so

J = [e³E²m_e/(8πhφm*)] exp{−4√(2m*) φ^(3/2)/(3ħeE)}.

Rough values φ = 2 eV and m* = 0.2 m_e give 1.1×10⁻⁵ A/cm² at 3 MV/cm, or 0.003 µC/cm² in one dwell. An isotropic mass m* in the barrier, with parallel momentum conserved, would make this five times smaller; the thermal spread of electrons at 300 K would raise it about 1.8 times. Image-force lowering of the barrier, also left out, would raise it roughly threefold for a high-frequency permittivity near 5. Leakage through traps is not included and may be larger. The peak field is 0.75 of a rough 4 MV/cm breakdown field, a modest margin. Wake-up, fatigue and charge trapping also change the relay density or the internal field between cycles, and their effect on closure is not estimated here. The numerical output follows.

Values computed for the example and the checks

```
Ps 20.0 uC/cm2, Ec 1.00 MV/cm, w 0.25 MV/cm
film 10 nm, eps_b 30, screening 0.02 nm
relay mass fraction with a>b: 0.99765; N0 20.0471 uC/cm2
F(1.2,-1.0) = 6.8706 uC/cm2
F minus quadrature, largest: 3.1e-16 uC/cm2
random path, 200x200 relays: max diff 0.1667, bound 0.6014 uC/cm2
random path, 800x800 relays: max diff 0.0412, bound 0.1504 uC/cm2
random path: 200 fields, longest list 14
nested path: field MV/cm | list length | P list | P relays uC/cm2
   3.00 | 2 |  19.9866 |  20.0038
  -3.00 | 3 | -19.9866 | -20.0038
   1.40 | 4 |  13.2674 |  13.2880
  -1.20 | 5 |  -9.6564 |  -9.6564
   1.20 | 6 |   9.3385 |   9.3457
  -1.00 | 7 |  -4.4027 |  -4.4001
   1.00 | 8 |   5.5318 |   5.5368
  -0.80 | 9 |  -0.5981 |  -0.5931
   1.00 | 8 |   5.5318 |   5.5368
   1.20 | 6 |   9.3385 |   9.3457
   1.40 | 4 |  13.2674 |  13.2880
   2.00 | 4 |  19.2791 |  19.3021
relays changed by innermost excursion: 97847 of 638616
P at 1.0 MV/cm without minor loops: -0.0378 uC/cm2
too deep excursion (-1.4), miss at 1.2: -0.8090 uC/cm2
P at 2.0 MV/cm if pairs are not deleted: 11.5208 uC/cm2
loop height, fields -0.6 to 1.0 MV/cm: 3.2887 uC/cm2
remanent P: 19.319 uC/cm2 = 0.01206 e/angstrom2
coercive field: 1.0009 MV/cm = 0.010009 V/angstrom
voltage drive: 1.060 V per MV/cm, 0.02259 V per uC/cm2
voltage minor loops, closure error: 1.3e-14 uC/cm2
voltage wiping-out at 2.0 V, error: 0.0e+00 uC/cm2
height -0.4 to 1.0 V, from -3 V: 1.1293 uC/cm2
height -0.4 to 1.0 V, from +3 V: 1.4469 uC/cm2
short circuit after +3 V: E -0.3629 MV/cm, P 17.030 uC/cm2
rough inputs: dwell 0.25 ms, attempt time 1 ps
creep, doubled dwell at 1.0 MV/cm: miss 0.356 uC/cm2
ten times faster sweep: thresholds up 6.5 percent
300 K to 358 K: thresholds down 8.5 percent
same heating, P at 1.4 MV/cm changes by 2.426 uC/cm2
tunnel barrier 2.0 eV, mass 0.2 m_e (rough)
Fowler-Nordheim at 3.0 MV/cm: 1.08e-05 A/cm2
tunnel charge in one dwell: 2.69e-03 uC/cm2
peak field / rough breakdown field 4 MV/cm: 0.75
```
